# Why narrow smearing on a coarse k-mesh destabilizes SCF mixing: test program

```python
# Result under test: on a coarse k-mesh a level at the Fermi energy gives the
# density of states (DOS) W/(4 kT) under Fermi-Dirac smearing, the only kind
# used here, instead of about W/spacing, and
# linear mixing of a charge transfer x then needs alpha < 2/(1 + C*DOS).
# Symbols: t hopping, N k-points, kT smearing, W weight of a level with spin
# and k-degeneracy, C charging energy, x electrons moved from chain B to A,
# mu Fermi energy, alpha mixing parameter. Band: e(k) = -2 t cos(k a).
# DOS is per eV, per cell and per chain, both spins. Energies in eV.
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.optimize import brentq
from scipy.special import expit

t, C, N, kT, alpha = 1.0, 5.0, 16, 0.01, 0.3


def levels(n_k, shift=0.0):
    return -2 * t * np.cos(2 * np.pi * (np.arange(n_k) + shift) / n_k)


def filling(mu, eps, width):
    return 2 * np.mean(expit((mu - eps) / width))


def mesh_dos(mu, eps, width):
    """DOS from its definition dn/dmu, by central difference."""
    h = 1e-3 * width
    return (filling(mu + h, eps, width) - filling(mu - h, eps, width)) / (2 * h)


def chain_fillings(eps_a, eps_b, width, total):
    """Fillings of two chains with a common mu at fixed electron number."""
    mu = brentq(lambda m: filling(m, eps_a, width)
                + filling(m, eps_b, width) - total, -30, 30, xtol=1e-14)
    return filling(mu, eps_a, width), filling(mu, eps_b, width)


def scf_map(x, eps, width):
    n_a, n_b = chain_fillings(eps + C * x, eps - C * x, width, 2.0)
    return (n_a - n_b) / 2


def iterate(x, eps, width, mix, steps):
    history = [x]
    for _ in range(steps):
        x = x + mix * (scf_map(x, eps, width) - x)
        history.append(x)
    return np.array(history)


eps = levels(N)
W = 4 / N
spacing = 4 * np.pi * t / N
print(f"hopping t = {t:.2f} eV, charging energy C = {C:.2f} eV")
print(f"k-points N = {N}, smearing kT = {kT:.3f} eV, alpha = {alpha:.2f}")
print(f"temperature equal to kT = {kT * e_charge / k_B:.1f} K")
print(f"weight W of level at mu = {W:.4f} electrons per cell")
print(f"linearized level spacing = {spacing:.4f} eV")
print(f"actual distance to next level = {2*t*np.sin(2*np.pi/N):.4f} eV")

# True DOS, checked against counting states on a very dense mesh.
def true_dos(mu):
    return 2 / (np.pi * np.sqrt(4 * t**2 - mu**2))


dense_count = levels(200000)
for mu in (0.0, -0.6, 1.1):
    h = 0.01
    counted = 2 * np.mean((dense_count > mu - h) & (dense_count <= mu + h))
    assert abs(counted / (2 * h) / true_dos(mu) - 1) < 5e-3
D_true = true_dos(0.0)
D_mesh = mesh_dos(0.0, eps, kT)
assert abs(D_mesh / (W / (4 * kT)) - 1) < 1e-5
assert abs(D_mesh / D_true / (spacing / (4 * kT)) - 1) < 1e-5
print(f"true DOS at half filling = {D_true:.4f} per eV")
print(f"mesh DOS at half filling = {D_mesh:.4f} per eV")
print(f"ratio mesh/true = {D_mesh / D_true:.2f}")
D_gap = mesh_dos(0.0, levels(N, 0.5), kT)
assert D_gap < 1e-6 * D_true
print(f"half-step shifted mesh: nearest level at "
      f"{np.min(np.abs(levels(N, 0.5))):.4f} eV from mu")
print("shifted mesh: DOS at mu is below 1e-6 of the true DOS")

# Poisson series for equally spaced levels, against the direct sum.
def poisson_ratio(width_over_spacing, theta):
    m = np.arange(1, 61)
    z = 2 * np.pi**2 * width_over_spacing * m
    return 1 + 2 * np.sum(np.cos(2 * np.pi * m * theta) * z / np.sinh(z))


ladder = np.arange(-60, 61)
for r in (0.05, 0.1, 0.25, 0.4):
    for theta in (0.0, 0.2, 0.5):
        f = expit(-(ladder + theta) / r)
        assert abs(np.sum(f * (1 - f)) / r - poisson_ratio(r, theta)) < 1e-9
print("smearing (eV) | band mesh/true DOS | equal-spacing formula")
for width in (0.01, 0.02, 0.05, 0.1, 0.2):
    band = mesh_dos(0.0, eps, width) / D_true
    series = poisson_ratio(width / spacing, 0.0)
    # The band is not exactly linear, hence a few per cent.
    if width >= 0.02:
        assert abs(band / series - 1) < 0.03
    print(f"  {width:.2f} | {band:.3f} | {series:.3f}")
for r in (0.25, 1 / 3):
    print(f"kT/spacing = {r:.3f}: ratio with level at mu "
          f"{poisson_ratio(r, 0):.3f}, midway {poisson_ratio(r, 0.5):.3f}")

# A general filling pins mu to a partly filled level.
n_general = 0.8
mu_general = brentq(lambda m: filling(m, eps, kT) - n_general, -3, 3)
lower_shells = 2 * 5 / N
f_level = (n_general - lower_shells) / W
D_general = mesh_dos(mu_general, eps, kT)
assert abs(D_general / (W * f_level * (1 - f_level) / kT) - 1) < 1e-5
D_true_general = true_dos(-2 * t * np.cos(np.pi * n_general / 2))
print(f"filling {n_general:.2f}: level at {eps[3]:.4f} eV, "
      f"mu = {mu_general:.4f} eV, f = {f_level:.2f}")
print(f"filling {n_general:.2f}: mesh DOS {D_general:.3f}, true DOS "
      f"{D_true_general:.4f} per eV, ratio {D_general/D_true_general:.2f}")
# Average over filling: integral of DOS dn = integral of DOS^2 dmu.
grid = np.linspace(-0.3, 0.3, 3001)
dos_grid = np.array([mesh_dos(m, eps, kT) for m in grid])
shell = filling(0.3, eps, kT) - filling(-0.3, eps, kT)
D_average = np.sum(dos_grid**2) * (grid[1] - grid[0]) / shell
assert abs(D_average / (W / (6 * kT)) - 1) < 1e-4
print(f"mesh DOS averaged over filling of the shell = {D_average:.4f} per eV")

# Transfer between two chains with rigid levels (no charging energy C).
# The total electron number is fixed during each transfer, but it is set anew
# for each offset so that mu stays at the level of chain A.
for offset in (0.0, 0.015, 0.3):
    eps_b = eps + offset
    D_a, D_b = mesh_dos(0.0, eps, kT), mesh_dos(0.0, eps_b, kT)
    total = filling(0.0, eps, kT) + filling(0.0, eps_b, kT)
    v = 1e-5
    up = chain_fillings(eps + v / 2, eps_b - v / 2, kT, total)[0]
    down = chain_fillings(eps - v / 2, eps_b + v / 2, kT, total)[0]
    response = -(up - down) / (2 * v)
    assert abs(response - D_a * D_b / (D_a + D_b)) < 1e-4
    print(f"chain B offset {offset:.3f} eV: DOS A {D_a:.3f}, B {D_b:.3f}, "
          f"transfer response {abs(response):.3f} per eV")

# Slope of the SCF map and the mixing threshold, tested on both sides.
N_dense = 4 * int(np.ceil(np.pi * t / kT / 4))
wide = 0.2
cases = [("coarse, narrow", eps, kT), ("coarse, wide", eps, wide),
         ("dense, narrow", levels(N_dense), kT)]
print(f"dense mesh N = {N_dense}, wide smearing = {wide:.2f} eV")
print(f"true DOS: C*DOS = {C*D_true:.3f}, alpha limit {2/(1+C*D_true):.4f}")
limits = []
for name, e_k, width in cases:
    D = mesh_dos(0.0, e_k, width)
    h = 1e-6
    slope = (scf_map(h, e_k, width) - scf_map(-h, e_k, width)) / (2 * h)
    assert abs(slope / (-C * D) - 1) < 1e-5
    limit = 2 / (1 + C * D)
    limits.append(limit)
    below = iterate(1e-6, e_k, width, 0.9 * limit, 25)
    above = iterate(1e-6, e_k, width, 1.1 * limit, 25)
    assert abs(below[-1]) < 1e-7 and abs(above[-1]) > 1e-5
    print(f"{name}: map slope {slope:.3f}, alpha limit {limit:.4f}, "
          f"error factor at alpha {alpha:.2f}: {1-alpha*(1+C*D):.3f}")
assert limits[0] < alpha < min(limits[1:])

# Actual SCF runs from the same starting error.
x_start = 0.01
runs = [iterate(x_start, e_k, width, alpha, 80) for _, e_k, width in cases]
for (name, _, _), run in zip(cases, runs):
    print(f"{name}: x = " + " ".join(f"{x:.5f}" for x in run[:6]))
assert max(abs(runs[1][-1]), abs(runs[2][-1])) < 1e-10
X_formula = alpha * W / (2 * (2 - alpha))
X_run = abs(runs[0][-1])
assert runs[0][-1] * runs[0][-2] < 0
assert abs(X_run / X_formula - 1) < 1e-3
assert abs(abs(runs[0][-2]) / X_formula - 1) < 1e-3
print(f"two-cycle amplitude: run {X_run:.5f}, formula {X_formula:.5f} electrons")
print(f"level shift in the two-cycle = {C * X_run:.4f} eV")
print(f"map output in the two-cycle = {abs(scf_map(X_run, eps, kT)):.4f} electrons")

# Shifted mesh: small errors die out, larger ones still slosh.
for start in (0.05, 0.10):
    end = abs(iterate(start, levels(N, 0.5), kT, 1.0, 30)[-1])
    assert end < 1e-8 if start < 0.07 else end > 0.5
    print(f"shifted mesh, alpha 1.00, start {start:.2f}: |x| after 30 steps "
          f"= {end:.4f} electrons")

print("finished without a failed check")
```

It prints:

```
hopping t = 1.00 eV, charging energy C = 5.00 eV
k-points N = 16, smearing kT = 0.010 eV, alpha = 0.30
temperature equal to kT = 116.0 K
weight W of level at mu = 0.2500 electrons per cell
linearized level spacing = 0.7854 eV
actual distance to next level = 0.7654 eV
true DOS at half filling = 0.3183 per eV
mesh DOS at half filling = 6.2500 per eV
ratio mesh/true = 19.63
half-step shifted mesh: nearest level at 0.3902 eV from mu
shifted mesh: DOS at mu is below 1e-6 of the true DOS
smearing (eV) | band mesh/true DOS | equal-spacing formula
  0.01 | 19.635 | 19.635
  0.02 | 9.817 | 9.817
  0.05 | 3.927 | 3.927
  0.10 | 1.971 | 1.970
  0.20 | 1.153 | 1.134
kT/spacing = 0.250: ratio with level at mu 1.144, midway 0.860
kT/spacing = 0.333: ratio with level at mu 1.037, midway 0.964
filling 0.80: level at -0.7654 eV, mu = -0.7569 eV, f = 0.70
filling 0.80: mesh DOS 5.250, true DOS 0.3347 per eV, ratio 15.69
mesh DOS averaged over filling of the shell = 4.1667 per eV
chain B offset 0.000 eV: DOS A 6.250, B 6.250, transfer response 3.125 per eV
chain B offset 0.015 eV: DOS A 6.250, B 3.729, transfer response 2.335 per eV
chain B offset 0.300 eV: DOS A 6.250, B 0.000, transfer response 0.000 per eV
dense mesh N = 316, wide smearing = 0.20 eV
true DOS: C*DOS = 1.592, alpha limit 0.7717
coarse, narrow: map slope -31.250, alpha limit 0.0620, error factor at alpha 0.30: -8.675
coarse, wide: map slope -1.835, alpha limit 0.7054, error factor at alpha 0.30: 0.149
dense, narrow: map slope -1.816, alpha limit 0.7103, error factor at alpha 0.30: 0.155
coarse, narrow: x = 0.01000 -0.03000 0.01650 -0.02593 0.01935 -0.02395
coarse, wide: x = 0.01000 0.00151 0.00023 0.00003 0.00001 0.00000
dense, narrow: x = 0.01000 0.00214 0.00039 0.00006 0.00001 0.00000
two-cycle amplitude: run 0.02206, formula 0.02206 electrons
level shift in the two-cycle = 0.1103 eV
map output in the two-cycle = 0.1250 electrons
shifted mesh, alpha 1.00, start 0.05: |x| after 30 steps = 0.0000 electrons
shifted mesh, alpha 1.00, start 0.10: |x| after 30 steps = 1.0000 electrons
finished without a failed check
```
